# Maximum Remanent Polarization of Randomly Oriented Hafnia Grains: test program

```python
# Result under test: the largest remanent polarization of randomly oriented
# grains, as a fraction of the single-crystal value Ps, is
#   1/2                          one fixed polar axis, sign free
#   1/sqrt(2)                    four directions (two cube axes) free
#   3*sqrt(2)/pi*atan(1/sqrt(2)) six directions (three cube axes) free
# nx, ny, nz: components of the film normal along the crystal cube axes.
# Every grain takes the allowed direction with the largest projection.
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import linprog
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12)
names = ["one fixed axis", "four directions", "six directions"]

# Derived formulas
region_formula = 2*np.sqrt(2)*np.arctan(1/np.sqrt(2))
mean_formula = np.array([0.5, 1/np.sqrt(2), 6*region_formula/(4*np.pi)])
square_formula = np.array([1/3, (2/3)*(0.5 + 1/np.pi),
                           1/3 + 2/(np.sqrt(3)*np.pi)])
sigma = np.sqrt(square_formula - mean_formula**2)

# Definition: midpoint quadrature over the whole sphere
m = 1200
u = -1 + (np.arange(m) + 0.5)*2/m
phi = (np.arange(m) + 0.5)*2*np.pi/m
s = np.sqrt(1 - u**2)
nx = np.abs(s[:, None]*np.cos(phi)[None, :])
ny = np.abs(s[:, None]*np.sin(phi)[None, :])
nz = np.abs(u)[:, None]*np.ones((1, m))
best4 = np.maximum(ny, nz)
best6 = np.maximum(nx, best4)
mean_quad = np.array([q.mean() for q in (nz, best4, best6)])
square_quad = np.array([(q**2).mean() for q in (nz, best4, best6)])
assert np.allclose(mean_quad, mean_formula, atol=3e-5)
assert np.allclose(square_quad, square_formula, atol=3e-5)

# Region where +z is the best direction; cells cut by its edge limit accuracy
in_region = (u[:, None] > 0) & (nz >= np.maximum(nx, ny))
region_quad = 4*np.pi*np.mean(nz*in_region)
assert abs(region_quad - region_formula) < 5e-3

# Texture limits: body diagonal is the worst normal, cube axis the best
assert best6.min() >= 1/np.sqrt(3) - 1e-12
assert best6.min() < 1/np.sqrt(3) + 5e-3
assert best6.max() > 1 - 5e-3

# Domain mixtures: optimize the domain fractions without assuming one domain
directions = np.vstack([np.eye(3), -np.eye(3)])
for _ in range(20):
    normal = rng.normal(size=3)
    normal /= np.linalg.norm(normal)
    opt = linprog(-directions @ normal, A_eq=np.ones((1, 6)), b_eq=[1],
                  bounds=(0, None))
    assert opt.success
    assert abs(-opt.fun - np.max(np.abs(normal))) < 1e-8

# Example inputs: rough typical values for a hafnia-zirconia film
Ps = 50.0            # uC/cm2
field = 3.0          # MV/cm, poling
coercive = 1.0       # MV/cm
breakdown = 4.0      # MV/cm
eps_film = 30.0
thickness = 10.0     # nm
grain = 10.0         # nm
cell = 50.0          # nm
polar_fraction = 0.8
modulus = 200.0      # GPa
strain_short = 0.01  # exchange of polar and short axes
strain_long = 0.04   # exchange that moves the long axis
eps_difference = 10.0
layer = 0.5          # nm, effective interface layer
eps_layer = 30.0
Ps_si = Ps*1e-2      # C/m2
field_si = field*1e8 # V/m

# Randomly rotated crystals, grouped into small cells
n_grains = int(round((cell/grain)**2))
n_cells = 20000
rot = Rotation.from_quat(rng.normal(size=(n_cells*n_grains, 4)))
axis_z = np.abs(rot.as_matrix()[:, 2, :])
samples = [axis_z[:, 2], axis_z[:, 1:].max(axis=1), axis_z.max(axis=1)]
cell_sigma = sigma/np.sqrt(n_grains)
for k, sample in enumerate(samples):
    cells = sample.reshape(n_cells, n_grains).mean(axis=1)
    assert abs(cells.mean() - mean_formula[k]) < 2.5e-3
    assert abs(cells.std()/cell_sigma[k] - 1) < 0.03

# Elastic selection: lowest-energy state of single-domain grains, leaving out
# switching barriers and lateral depolarizing energy.
# Polar axis starts on z, short axis on y, long axis on x
drive = Ps_si*field_si
cost_short = 0.5*modulus*1e9*strain_short**2
cost_long = 0.5*modulus*1e9*strain_long**2
gain = np.stack([nx - cost_long/drive, ny - cost_short/drive, nz])
choice = gain.argmax(axis=0)
elastic_fraction = np.choose(choice, [nx, ny, nz]).mean()
share_long = np.mean(choice == 0)
share_short = np.mean(choice == 1)
hold = Ps_si*coercive*1e8
assert mean_formula[0] < elastic_fraction < mean_formula[2]

# Dielectric anisotropy relative to the polar driving energy
dielectric_ratio = 0.5*epsilon_0*eps_difference*field_si**2/drive

# Interface layer in a short-circuited capacitor
Pr = Ps*mean_formula
P_si = Pr[2]*1e-2
stiff = eps_layer*thickness/layer
E_dep = -P_si/(epsilon_0*(eps_film + stiff))
charge_ratio = stiff/(eps_film + stiff)
system = np.array([[thickness, layer], [eps_film, -eps_layer]])
E_film, E_layer = np.linalg.solve(system, [0, -P_si/epsilon_0])
assert abs(E_film/E_dep - 1) < 1e-10
assert abs(epsilon_0*eps_layer*E_layer/P_si - charge_ratio) < 1e-10

# Lateral field of a long column: sum its surface charge at an inner point
angle = np.arange(2000)*2*np.pi/2000
rim = np.column_stack([np.cos(angle), np.sin(angle)])
sep = np.array([0.3, 0.2]) - rim
E_sum = (np.cos(angle)[:, None]*sep/(sep**2).sum(axis=1)[:, None]).mean(axis=0)
assert np.allclose(E_sum, [-0.5, 0], atol=1e-10)
P_lateral = Ps*np.sqrt(1 - square_formula[2])
E_lateral = P_lateral*1e-2/(2*epsilon_0*eps_film)

print("INPUTS (rough typical values)")
print(f"single-crystal polarization Ps = {Ps:.0f} uC/cm2")
print(f"poling field = {field:.1f} MV/cm")
print(f"coercive field = {coercive:.1f} MV/cm")
print(f"breakdown field = {breakdown:.1f} MV/cm")
print(f"film thickness = {thickness:.0f} nm")
print(f"film relative permittivity = {eps_film:.0f}")
print(f"grain width = {grain:.0f} nm, cell width = {cell:.0f} nm")
print(f"grains per cell = {n_grains}")
print(f"polar phase fraction = {polar_fraction:.2f}")
print(f"elastic modulus = {modulus:.0f} GPa")
print(f"strain, short-axis exchange = {100*strain_short:.0f} percent")
print(f"strain, long-axis move = {100*strain_long:.0f} percent")
print(f"permittivity difference between axes = {eps_difference:.0f}")
print(f"interface layer = {layer:.1f} nm, permittivity {eps_layer:.0f}")
print("ORIENTATION AVERAGES")
print(f"region integral A: formula = {region_formula:.4f}")
print(f"region integral A: quadrature = {region_quad:.3f}")
for k, name in enumerate(names):
    print(f"{name}: formula {mean_formula[k]:.4f}, "
          f"quadrature {mean_quad[k]:.4f}, rotated {samples[k].mean():.3f}")
for k, name in enumerate(names):
    print(f"{name}: mean square {square_formula[k]:.4f}, "
          f"one-grain deviation {sigma[k]:.4f}")
print(f"six directions, normal on body diagonal = {1/np.sqrt(3):.4f}")
print("REMANENT POLARIZATION")
for k, name in enumerate(names):
    print(f"{name}: Pr = {Pr[k]:.1f} uC/cm2, cell deviation = "
          f"{Ps*cell_sigma[k]:.2f} uC/cm2")
print(f"body-diagonal texture: Pr = {Ps/np.sqrt(3):.1f} uC/cm2")
print(f"six directions with nonpolar part: Pr = "
      f"{polar_fraction*Pr[2]:.1f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"driving energy Ps*E = {drive/1e6:.0f} MJ/m3")
print(f"elastic cost, short-axis exchange = {cost_short/1e6:.0f} MJ/m3")
print(f"elastic cost, long-axis move = {cost_long/1e6:.0f} MJ/m3")
print(f"holding energy Ps*Ec = {hold/1e6:.0f} MJ/m3")
print(f"share of single-domain grains exchanging short axis = {share_short:.3f}")
print(f"share of single-domain grains moving long axis = {share_long:.3f}")
print(f"fraction of Ps with elastic cost = {elastic_fraction:.4f}")
print(f"Pr with elastic cost = {Ps*elastic_fraction:.1f} uC/cm2")
print(f"dielectric/polar energy ratio = {dielectric_ratio:.3f}")
print(f"depolarizing field from interface = {abs(E_dep)/1e8:.2f} MV/cm")
print(f"electrode charge / ideal charge = {charge_ratio:.3f}")
print(f"rms lateral polarization = {P_lateral:.1f} uC/cm2")
print(f"lateral field in a long column if uncompensated = {E_lateral/1e8:.1f} MV/cm")
print(f"poling field / breakdown field = {field/breakdown:.2f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough typical values)
single-crystal polarization Ps = 50 uC/cm2
poling field = 3.0 MV/cm
coercive field = 1.0 MV/cm
breakdown field = 4.0 MV/cm
film thickness = 10 nm
film relative permittivity = 30
grain width = 10 nm, cell width = 50 nm
grains per cell = 25
polar phase fraction = 0.80
elastic modulus = 200 GPa
strain, short-axis exchange = 1 percent
strain, long-axis move = 4 percent
permittivity difference between axes = 10
interface layer = 0.5 nm, permittivity 30
ORIENTATION AVERAGES
region integral A: formula = 1.7408
region integral A: quadrature = 1.741
one fixed axis: formula 0.5000, quadrature 0.5000, rotated 0.501
four directions: formula 0.7071, quadrature 0.7071, rotated 0.708
six directions: formula 0.8312, quadrature 0.8312, rotated 0.831
one fixed axis: mean square 0.3333, one-grain deviation 0.2887
four directions: mean square 0.5455, one-grain deviation 0.2134
six directions: mean square 0.7009, one-grain deviation 0.1000
six directions, normal on body diagonal = 0.5774
REMANENT POLARIZATION
one fixed axis: Pr = 25.0 uC/cm2, cell deviation = 2.89 uC/cm2
four directions: Pr = 35.4 uC/cm2, cell deviation = 2.13 uC/cm2
six directions: Pr = 41.6 uC/cm2, cell deviation = 1.00 uC/cm2
body-diagonal texture: Pr = 28.9 uC/cm2
six directions with nonpolar part: Pr = 33.2 uC/cm2
NEGLECTED EFFECTS
driving energy Ps*E = 150 MJ/m3
elastic cost, short-axis exchange = 10 MJ/m3
elastic cost, long-axis move = 160 MJ/m3
holding energy Ps*Ec = 50 MJ/m3
share of single-domain grains exchanging short axis = 0.454
share of single-domain grains moving long axis = 0.000
fraction of Ps with elastic cost = 0.7056
Pr with elastic cost = 35.3 uC/cm2
dielectric/polar energy ratio = 0.027
depolarizing field from interface = 0.75 MV/cm
electrode charge / ideal charge = 0.952
rms lateral polarization = 27.3 uC/cm2
lateral field in a long column if uncompensated = 5.1 MV/cm
poling field / breakdown field = 0.75
all tests passed
```
